# Alloy heat capacities and composition susceptibility from semi-grand-canonical fluctuations: a numerical check

```python
# Semi-grand-canonical (SGC) fluctuation formulas for a binary lattice alloy.
# Weight p ~ exp(-beta H), H = E - mu n, n = number of B atoms, mu = mu_B - mu_A,
# beta = 1/kT, S = -k sum p ln p. Model: square lattice, E = V n_AB + eps n,
# n_AB = number of unlike nearest-neighbour bonds. Under test:
#   chi  = d<n>/dmu = beta Var n
#   C_mu = T dS/dT at fixed mu = k beta^2 Var H
#   C_x  = T dS/dT = d<E>/dT at fixed <n> = C_mu - k beta^2 Cov(H,n)^2/Var n
#        = k beta^2 [Var E - Cov(E,n)^2/Var n]
#   C_can - C_x = k beta^2 d2 lnP(nbar)/dbeta2 ~ -(k beta^2/2) d2 ln Var n/dbeta2
# (beta derivatives at fixed <n> = nbar; P = SGC distribution of n; C_can canonical).
import numpy as np
from scipy.constants import physical_constants, R as gas_R
from scipy.optimize import brentq, minimize_scalar
from scipy.special import logsumexp

kB = physical_constants["Boltzmann constant in eV/K"][0]
V0, EPS0, T0, X0 = 0.05, -0.20, 1200.0, 0.25
beta0 = 1.0 / (kB * T0)

def deriv(f, x, h):
    return (f(x - 2*h) - 8*f(x - h) + 8*f(x + h) - f(x + 2*h)) / (12*h)

def close(a, b, rtol):
    return abs(a - b) <= rtol * abs(b)

# ---- full enumeration of the 4x4 torus ----
grid = ((np.arange(2**16)[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
n_all = grid.sum(axis=(1, 2)).astype(float)
bonds_all = ((grid != np.roll(grid, 1, 1)).sum(axis=(1, 2))
             + (grid != np.roll(grid, 1, 2)).sum(axis=(1, 2))).astype(float)

def enum_state(T, mu, V, eps):
    E = V*bonds_all + eps*n_all
    lw = -(E - mu*n_all) / (kB*T)
    lp = lw - logsumexp(lw)
    return np.exp(lp), lp, E

def enum_means(T, mu, V, eps):
    p, lp, E = enum_state(T, mu, V, eps)
    return np.array([p @ n_all, p @ E, -kB*(p @ lp)])

def cov(p, a, b):
    return p @ ((a - p @ a)*(b - p @ b))

def enum_fluct(T, mu, V, eps):
    p, _, E = enum_state(T, mu, V, eps)
    H = E - mu*n_all
    return dict(nn=cov(p, n_all, n_all), HH=cov(p, H, H), Hn=cov(p, H, n_all),
                EE=cov(p, E, E), En=cov(p, E, n_all), EH=cov(p, E, H))

for T, mu, V in [(1200.0, -0.25, 0.05), (700.0, -0.22, 0.05), (900.0, 0.0, -0.04)]:
    c = enum_fluct(T, mu, V, EPS0)
    kT2 = kB*T*T
    d_mu = deriv(lambda m: enum_means(T, m, V, EPS0), mu, 2e-4)
    d_T = deriv(lambda t: enum_means(t, mu, V, EPS0), T, 1.0)
    target = enum_means(T, mu, V, EPS0)[0]
    def along_fixed_n(t):
        m = brentq(lambda y: enum_means(t, y, V, EPS0)[0] - target,
                   mu - 0.05, mu + 0.05, xtol=1e-15, rtol=1e-15)
        return np.append(enum_means(t, m, V, EPS0), m)
    d_x = deriv(along_fixed_n, T, 1.0)
    cross = c["Hn"]**2 / c["nn"] / kT2
    assert close(d_mu[0], c["nn"]/(kB*T), 1e-6)
    assert close(d_T[0], c["Hn"]/kT2, 1e-6)
    assert close(d_mu[2], d_T[0], 1e-6)
    assert close(T*d_T[2], c["HH"]/kT2, 1e-6)
    assert close(d_T[1], c["EH"]/kT2, 1e-6)
    assert close(d_x[3], -c["Hn"]/(T*c["nn"]), 1e-6)
    assert close(T*d_x[2], c["HH"]/kT2 - cross, 1e-6)
    assert close(d_x[1], (c["EE"] - c["En"]**2/c["nn"])/kT2, 1e-6)
    assert cross > 0.05*c["HH"]/kT2
    p, _, E = enum_state(T, mu, V, EPS0)
    best = minimize_scalar(lambda a: cov(p, E - a*n_all, E - a*n_all), bracket=(-1, 1))
    assert abs(best.x - d_mu[1]/d_mu[0]) < 1e-6
    assert close(best.fun/kT2, d_x[1], 1e-6)
    assert abs(best.x - mu + T*d_x[3]) < 1e-6

ref, shifted = enum_fluct(T0, -0.25, V0, EPS0), enum_fluct(T0, -0.55, V0, EPS0 - 0.3)
resid = lambda c: c["EE"] - c["En"]**2/c["nn"]
assert close(resid(shifted), resid(ref), 1e-9) and close(shifted["HH"], ref["HH"], 1e-9)
assert shifted["EE"] > 1.5*ref["EE"]
sym = enum_fluct(T0, EPS0, V0, EPS0)
assert abs(sym["Hn"]) < 1e-11 and close(sym["En"], EPS0*sym["nn"], 1e-9)

# ---- composition-resolved transfer matrix: ln Z_n, <E>_n, Var(E)_n ----
def canonical_tables(width, lengths, beta, moments=True):
    S = 2**width
    bits = (np.arange(S)[:, None] >> np.arange(width)) & 1
    nb = bits.sum(1)
    intra = (bits != np.roll(bits, 1, 1)).sum(1)
    e = V0*((bits[:, None, :] != bits[None, :, :]).sum(2) + intra[None, :])
    w0 = np.exp(-beta*e).T.copy()
    w1, w2 = w0*e.T, w0*e.T**2
    rot = np.array([np.roll(bits, r, 1) @ (2**np.arange(width)) for r in range(width)])
    reps, mult = np.unique(rot.min(0), return_counts=True)
    A = len(reps)
    M = [np.zeros((S, A, 1)) for _ in range(3 if moments else 1)]
    M[0][reps, np.arange(A), 0] = 1.0
    out = {}
    for row in range(1, max(lengths) + 1):
        m = M[0].shape[2]
        F = [a.reshape(S, -1) for a in M]
        G = [w0 @ F[0]]
        if moments:
            G += [w0 @ F[1] + w1 @ F[0], w0 @ F[2] + 2*(w1 @ F[1]) + w2 @ F[0]]
        M = []
        for g in G:
            g = g.reshape(S, A, m)
            new = np.zeros((S, A, m + width))
            for k in range(width + 1):
                new[nb == k, :, k:k + m] = g[nb == k]
            M.append(new)
        if row in lengths:
            z = [mult @ a[reps, np.arange(A), :] for a in M]
            n = np.arange(z[0].size, dtype=float)
            t = dict(n=n, lnZ=np.log(z[0]) - beta*EPS0*n)
            if moments:
                t["E"] = z[1]/z[0] + EPS0*n
                t["var"] = z[2]/z[0] - (z[1]/z[0])**2
            out[row] = t
    return out

def dist(t, beta, mu):
    lw = t["lnZ"] + beta*mu*t["n"]
    return np.exp(lw - logsumexp(lw))

def solve_mu(t, beta, nbar):
    return brentq(lambda m: dist(t, beta, m) @ t["n"] - nbar, EPS0 - 1, EPS0 + 1,
                  xtol=1e-15, rtol=1e-15)

t44 = canonical_tables(4, [4], beta0)[4]
E_all = V0*bonds_all + EPS0*n_all
for k in range(17):
    Ek = E_all[n_all == k]
    lz = logsumexp(-beta0*Ek)
    pk = np.exp(-beta0*Ek - lz)
    assert abs(lz - t44["lnZ"][k]) < 1e-10 and abs(pk @ Ek - t44["E"][k]) < 1e-11
    assert abs(cov(pk, Ek, Ek) - t44["var"][k]) < 1e-11

def study(width, lengths):
    h = 0.02*beta0
    betas = [beta0 + j*h for j in (-2, -1, 0, 1, 2)]
    tabs = [canonical_tables(width, lengths, b, moments=(j == 2)) for j, b in enumerate(betas)]
    stencil = np.array([-1, 16, -30, 16, -1]) / (12*h*h) * beta0**2
    res = {}
    for L in lengths:
        N = width*L
        nbar = round(X0*N)
        lnP, lnV = [], []
        for b, tb in zip(betas, tabs):
            P = dist(tb[L], b, solve_mu(tb[L], b, nbar))
            lnP.append(np.log(P[nbar]))
            lnV.append(np.log(cov(P, tb[L]["n"], tb[L]["n"])))
        t = tabs[2][L]
        mu = solve_mu(t, beta0, nbar)
        P, n = dist(t, beta0, mu), t["n"]
        r = dict(N=N, mu=mu, nn=cov(P, n, n), En=cov(P, t["E"], n), E=P @ t["E"])
        r["EE"] = P @ t["var"] + cov(P, t["E"], t["E"])
        Hn_mean = t["E"] - mu*n
        r["HH"] = P @ t["var"] + cov(P, Hn_mean, Hn_mean)
        r["EH"] = P @ t["var"] + cov(P, t["E"], Hn_mean)
        r["Hn"] = cov(P, Hn_mean, n)
        r["Cmu"], r["cross"] = beta0**2*r["HH"], beta0**2*r["Hn"]**2/r["nn"]
        r["Cx"] = r["Cmu"] - r["cross"]
        r["Ccan"] = beta0**2*t["var"][nbar]
        r["gap"] = r["Ccan"] - r["Cx"]
        r["gauss"] = -0.5*(stencil @ np.array(lnV))
        assert abs(r["gap"] - stencil @ np.array(lnP)) < 1e-4
        res[L] = r
    return res

strips = study(4, [64, 128, 256])
mid, big = strips[128], strips[256]
assert close(big["Cx"], 2*mid["Cx"], 1e-6) and close(big["gap"], mid["gap"], 0.2)
assert abs(big["gap"] - big["gauss"]) < 0.3*abs(big["gauss"])
err_ratio = (big["gap"] - big["gauss"]) / (mid["gap"] - mid["gauss"])
assert 0.3 < err_ratio < 0.7

T_low = 400.0
b_low = 1/(kB*T_low)
low = canonical_tables(6, [6, 12], b_low, moments=False)
P6, P12 = dist(low[6], b_low, EPS0), dist(low[12], b_low, EPS0)
v6, v12 = cov(P6, low[6]["n"], low[6]["n"]), cov(P12, low[12]["n"], low[12]["n"])
gauss_ratio = P12[36]*np.sqrt(2*np.pi*v12)
assert 3.7 < v12/v6 < 4.1 and gauss_ratio < 0.05

# ---- worked example: exact values and SGC heat-bath Monte Carlo on 6x12 ----
ex = study(6, [12])[12]
N, mu = ex["N"], ex["mu"]
assert abs(beta0**2*ex["EE"] - ex["Cmu"]) > 0.1*ex["Cmu"]
rows, cols = np.divmod(np.arange(N), 6)
nbr = np.array([((rows + 1) % 12)*6 + cols, ((rows - 1) % 12)*6 + cols,
                rows*6 + (cols + 1) % 6, rows*6 + (cols - 1) % 6])
subs = [np.where((rows + cols) % 2 == s)[0] for s in (0, 1)]
pB = (1/(1 + np.exp(beta0*(V0*(4 - 2*np.arange(5)) + EPS0 - mu)))).astype(np.float32)
rng = np.random.default_rng(2718)
replicas, equil, sweeps, blocks = 2000, 100, 900, 50
occ = (rng.random((N, replicas)) < X0).astype(np.int8)
acc = np.zeros((5, replicas))
for sweep in range(equil + sweeps):
    for idx in subs:
        m = occ[nbr[0, idx]] + occ[nbr[1, idx]] + occ[nbr[2, idx]] + occ[nbr[3, idx]]
        isB = rng.random(m.shape, dtype=np.float32) < pB[m]
        occ[idx] = isB
    if sweep >= equil:
        b = np.where(isB, 4 - m, m).sum(0).astype(float)
        n = occ.sum(0).astype(float)
        acc += np.array([b, n, b*b, n*n, b*n])
blk = (acc/sweeps).reshape(5, blocks, -1).mean(2)

def estimators(q):
    vb, vn, cbn, a = q[2] - q[0]**2, q[3] - q[1]**2, q[4] - q[0]*q[1], EPS0 - mu
    vH, cHn = V0*V0*vb + 2*V0*a*cbn + a*a*vn, V0*cbn + a*vn
    cm, cr = beta0**2*vH, beta0**2*cHn**2/vn
    return np.array([q[1], beta0*vn, cm, cr, cm - cr])/N

mc = estimators(blk.mean(1))
jk = np.array([estimators((blk.sum(1) - blk[:, j])/(blocks - 1)) for j in range(blocks)])
mc_err = np.sqrt((blocks - 1)*jk.var(0))
exact = np.array([X0, beta0*ex["nn"]/N, ex["Cmu"]/N, ex["cross"]/N, ex["Cx"]/N])
assert np.all(np.abs(mc - exact) < 4*mc_err) and np.all(mc_err < 0.02*exact)

print(f"V = {V0:.3f} eV, eps = {EPS0:.3f} eV, T = {T0:.0f} K, x = {X0:.2f}")
print(f"lattice 6x12, N = {N} sites, <n> = {X0*N:.0f}")
print(f"kT = {kB*T0:.6f} eV, beta = {beta0:.5f} 1/eV")
print(f"Onsager Tc = V/(k ln(1+sqrt2)) = {V0/(kB*np.log(1 + np.sqrt(2))):.1f} K")
print(f"mu = {mu:.6f} eV, mu - eps = {mu - EPS0:.6f} eV")
print(f"<E>/N = {ex['E']/N:.6f} eV")
print(f"Var n = {ex['nn']:.5f}; ideal N x(1-x) = {N*X0*(1 - X0):.3f}")
print(f"Var E = {ex['EE']:.6f} eV^2")
print(f"Cov(E,n) = {ex['En']:.6f} eV")
print(f"Var H = {ex['HH']:.6f} eV^2")
print(f"Cov(H,n) = {ex['Hn']:.6f} eV")
print(f"Cov(E,H) = {ex['EH']:.6f} eV^2")
print(f"rho(H,n) = {ex['Hn']/np.sqrt(ex['HH']*ex['nn']):.5f}")
print(f"a* = Cov(E,n)/Var n = {ex['En']/ex['nn']:.6f} eV")
print(f"(dx/dT)_mu = {ex['Hn']/(kB*T0**2*N):.5e} 1/K")
print(f"(dmu/dT)_x = {-ex['Hn']/(T0*ex['nn']):.5e} eV/K")
print(f"chi/N = dx/dmu = {exact[1]:.5f} 1/eV")
for name, key in [("C_mu", "Cmu"), ("cross term", "cross"), ("C_x", "Cx"), ("C_can", "Ccan")]:
    print(f"{name}/N = {ex[key]/N:.5f} k = {ex[key]/N*gas_R:.4f} J/(mol K)")
print(f"not C_mu: beta^2 Var E/N = {beta0**2*ex['EE']/N:.5f} k")
print(f"not C_mu: (d<E>/dT)_mu/N = {beta0**2*ex['EH']/N:.5f} k")
print(f"6x12: C_can - C_x = {ex['gap']:.4f} k, Gaussian estimate {ex['gauss']:.4f} k")
print(f"MC: {replicas} replicas, {equil}+{sweeps} sweeps, {blocks} jackknife blocks")
for name, unit, v, s in zip(["x", "chi/N", "C_mu/N", "cross/N", "C_x/N"],
                            ["", "1/eV", "k", "k", "k"], mc, mc_err):
    print(f"MC {name} = {v:.5f} +- {s:.5f} {unit}")
for L, r in strips.items():
    print(f"4x{L}, N={r['N']}: C_x/N = {r['Cx']/r['N']:.5f} k, "
          f"gap = {r['gap']:.4f} k, Gaussian = {r['gauss']:.4f} k")
print(f"Gaussian error ratio N=1024 over N=512 = {err_ratio:.3f}")
print(f"4x4, mu=-0.25 eV: Var E = {ref['EE']:.5f} eV^2, residual = {resid(ref):.5f} eV^2")
print(f"4x4, shift -0.3 eV: Var E = {shifted['EE']:.5f} eV^2, residual = {resid(shifted):.5f} eV^2")
print(f"4x4, mu=eps: |Cov(H,n)| = {abs(sym['Hn']):.6f} eV, Cov(E,n) = {sym['En']:.5f} eV")
print(f"T = {T_low:.0f} K, mu=eps: Var n = {v6:.1f} (N=36), {v12:.1f} (N=72), ratio {v12/v6:.3f}")
print(f"T = {T_low:.0f} K, N=72: P(36) sqrt(2 pi Var n) = {gauss_ratio:.2e}")
print("every check passed")
```

Output:

```
V = 0.050 eV, eps = -0.200 eV, T = 1200 K, x = 0.25
lattice 6x12, N = 72 sites, <n> = 18
kT = 0.103408 eV, beta = 9.67043 1/eV
Onsager Tc = V/(k ln(1+sqrt2)) = 658.3 K
mu = -0.232007 eV, mu - eps = -0.032007 eV
<E>/N = -0.020671 eV
Var n = 39.58086; ideal N x(1-x) = 13.500
Var E = 0.836250 eV^2
Cov(E,n) = -5.475536 eV
Var H = 0.426050 eV^2
Cov(H,n) = 3.707482 eV
Cov(E,H) = -0.434110 eV^2
rho(H,n) = 0.90283
a* = Cov(E,n)/Var n = -0.138338 eV
(dx/dT)_mu = 4.14965e-04 1/K
(dmu/dT)_x = -7.80571e-05 eV/K
chi/N = dx/dmu = 5.31617 1/eV
C_mu/N = 0.55338 k = 4.6010 J/(mol K)
cross term/N = 0.45106 k = 3.7503 J/(mol K)
C_x/N = 0.10232 k = 0.8507 J/(mol K)
C_can/N = 0.08584 k = 0.7137 J/(mol K)
not C_mu: beta^2 Var E/N = 1.08616 k
not C_mu: (d<E>/dT)_mu/N = -0.56384 k
6x12: C_can - C_x = -1.1863 k, Gaussian estimate -1.0647 k
MC: 2000 replicas, 100+900 sweeps, 50 jackknife blocks
MC x = 0.25011 +- 0.00013 
MC chi/N = 5.30275 +- 0.00888 1/eV
MC C_mu/N = 0.55173 +- 0.00060 k
MC cross/N = 0.44951 +- 0.00055 k
MC C_x/N = 0.10222 +- 0.00018 k
4x64, N=256: C_x/N = 0.11487 k, gap = -1.0013 k, Gaussian = -0.9499 k
4x128, N=512: C_x/N = 0.11487 k, gap = -0.9750 k, Gaussian = -0.9499 k
4x256, N=1024: C_x/N = 0.11487 k, gap = -0.9623 k, Gaussian = -0.9499 k
Gaussian error ratio N=1024 over N=512 = 0.494
4x4, mu=-0.25 eV: Var E = 0.09113 eV^2, residual = 0.01437 eV^2
4x4, shift -0.3 eV: Var E = 0.98771 eV^2, residual = 0.01437 eV^2
4x4, mu=eps: |Cov(H,n)| = 0.000000 eV, Cov(E,n) = -2.99387 eV
T = 400 K, mu=eps: Var n = 319.2 (N=36), 1276.3 (N=72), ratio 3.999
T = 400 K, N=72: P(36) sqrt(2 pi Var n) = 3.45e-05
every check passed
```
